# The hybridization-expansion segment algorithm for the Anderson impurity model, part 1

(Sections cited here and not found follow in the second part.)

## One level on one level

Take a spinless level $d$ and a single bath level $c$, both at zero energy, with $H=V(d^\dagger c+c^\dagger d)$. The empty and doubly filled states have energy $0$, and the one-particle states have energies $\pm V$. With $x=\beta V$ and $\hbar=k_B=1$,

$$Z=2+2\cosh x,\qquad \frac{Z}{Z_{\rm bath}}=2+\sum_{k\ge1}\frac{x^{2k}}{(2k)!},\qquad Z_{\rm bath}=2 .$$

The series is a sum over histories in imaginary time $[0,\beta)$. At order $k$ the electron hops onto $d$ at $k$ times and off it at $k$ times, and the two kinds of hop alternate because $d$ holds at most one electron. The $2k$ ordered times fill a volume $\beta^{2k}/(2k)!$. The level is either empty or occupied at $\tau=0$, which gives two families of histories, so each history has weight $V^{2k}/2$. The constant $2$ counts the level that stays empty and the level that stays full. A stretch of time in which $d$ is occupied is called a segment, and a gap between segments an antisegment.

The mean number of hop pairs follows from $x\,\partial_x x^{2k}=2k\,x^{2k}$:

$$\langle k\rangle=\frac{x}{2}\,\partial_x\ln Z=\frac{x}{2}\frac{\sinh x}{1+\cosh x}=\frac{\beta V}{2}\tanh\frac{\beta V}{2}.$$

The energy, all of it hybridization energy, is $(-Ve^{x}+Ve^{-x})/Z=-V\tanh(x/2)$. Hence $\langle k\rangle=-\beta\langle H_{\rm hyb}\rangle/2$. With a general bath for each spin and an interaction that commutes with the occupations, such as $Un_\uparrow n_\downarrow$, the histories keep this shape, the weight becomes a determinant times an exponential, and the relation between order and energy survives unchanged.

## Model and configuration weight

The Hamiltonian is $H=H_0+H_{\rm hyb}$ with $H_0=H_{\rm loc}+H_{\rm bath}$ and

$$H_{\rm loc}=\varepsilon_d(n_\uparrow+n_\downarrow)+Un_\uparrow n_\downarrow,\qquad H_{\rm bath}=\sum_{p\sigma}\varepsilon_p c^\dagger_{p\sigma}c_{p\sigma},$$

$$H_{\rm hyb}=\sum_\sigma\left(d^\dagger_\sigma b_\sigma+b^\dagger_\sigma d_\sigma\right),\qquad b_\sigma=\sum_pV_pc_{p\sigma},$$

with real $V_p$ and energies measured from the chemical potential. Two assumptions carry the whole scheme: $H_{\rm loc}$ commutes with each $n_\sigma$, and each spin couples to its own bath. The Green's function is $G_\sigma(\tau)=-\langle T d_\sigma(\tau)d^\dagger_\sigma(0)\rangle$.

The Dyson series in $H_{\rm hyb}$ is

$$Z=\sum_{m}\int_{0<\tau_1<\dots<\tau_m<\beta}\!\!{\rm Tr}\left[e^{-(\beta-\tau_m)H_0}(-H_{\rm hyb})\cdots(-H_{\rm hyb})e^{-\tau_1H_0}\right].$$

Each factor $H_{\rm hyb}$ is replaced by one of its four pieces. Since $H_0$ conserves $n_\sigma$, a term survives only if it has equally many $d^\dagger_\sigma b_\sigma$ and $b^\dagger_\sigma d_\sigma$ for each spin, say $k_\sigma$ of each. Then $m=2k$ with $k=k_\uparrow+k_\downarrow$, and $(-1)^m=1$. A configuration $C$ is, for each spin, a set of start times $s_i$ carrying $d^\dagger b$ and a set of end times $e_j$ carrying $b^\dagger d$. The ordered integral visits every such $C$ once, so the measure is $\prod ds\,de$ over distinct sets, with no factorials.

Write $A(\tau)=e^{\tau H_0}Ae^{-\tau H_0}$. The vertices are bilinear, so their order under $T$ is free, and starts may be paired with ends in any way. Under $T$ fermion operators anticommute, and moving $d(e)$ to the front of a pair passes three of them:

$$d^\dagger(s)b(s)\,b^\dagger(e)d(e)\;\to\;\left[d(e)d^\dagger(s)\right]\left[-b(s)b^\dagger(e)\right].$$

Both brackets are even, so all impurity brackets can be collected on the left without a sign. Impurity and bath operators anticommute at any two times, because they evolve under commuting parts of $H_0$. The time ordering therefore splits, and the trace of an even impurity string times an even bath string factorizes:

$$\frac{Z}{Z_{\rm bath}}=\sum_C w(C),\qquad w={\rm Tr}_d\Big[e^{-\beta H_{\rm loc}}T\prod_{\sigma,i}d_\sigma(e_i)d^\dagger_\sigma(s_i)\Big]\prod_\sigma\Big\langle T\prod_i\left[-b_\sigma(s_i)b^\dagger_\sigma(e_i)\right]\Big\rangle_{\rm bath}.$$

### The bath factor

For one free level $c_p(\tau)=e^{-\varepsilon_p\tau}c_p$ and $\langle c_pc_p^\dagger\rangle=1/(1+e^{-\beta\varepsilon_p})$. This defines the hybridization function

$$\Delta(\tau)=-\langle Tb(\tau)b^\dagger(0)\rangle=-\sum_pV_p^2\frac{e^{-\varepsilon_p\tau}}{1+e^{-\beta\varepsilon_p}},\qquad 0<\tau<\beta .$$

For $\tau<0$ the ordering gives $+\sum_pV_p^2e^{-\varepsilon_p\tau}\langle c_p^\dagger c_p\rangle$, and $\langle c_p^\dagger c_p\rangle=e^{-\beta\varepsilon_p}/(1+e^{-\beta\varepsilon_p})$ turns this into $-\Delta(\tau+\beta)$. So $\Delta$ is negative for positive argument, positive for negative argument, and jumps by $-\sum_pV_p^2$ at zero. With $\omega_n=(2n+1)\pi/\beta$ and $e^{i\omega_n\beta}=-1$,

$$\Delta(i\omega_n)=\int_0^\beta e^{i\omega_n\tau}\Delta(\tau)\,d\tau=-\sum_pV_p^2\frac{-e^{-\beta\varepsilon_p}-1}{(i\omega_n-\varepsilon_p)(1+e^{-\beta\varepsilon_p})}=\sum_p\frac{V_p^2}{i\omega_n-\varepsilon_p}.$$

The average of $2k$ bath operators reduces by Wick's theorem. The leftmost operator $A_1$ of the ordered string is split into single-level parts. Each part is anticommuted through the string and brought back by cyclicity of the trace, using $c_pe^{-\beta H_{\rm bath}}=e^{-\beta\varepsilon_p}e^{-\beta H_{\rm bath}}c_p$ or its adjoint. The result is $\langle A_1\cdots A_{2k}\rangle=\sum_{l\ge2}(-1)^l\langle A_1A_l\rangle\langle\text{the rest}\rangle$. Only $b$ with $b^\dagger$ contracts. Repeating the step gives a sum over permutations $P$ that join $b(s_i)$ to $b^\dagger(e_{P(i)})$, and bringing the $b^\dagger$ into those places costs ${\rm sgn}\,P$. The $k$ minus signs go one into each row. The bath factor is $\det D_\sigma$ with

$$D_{ij}=\Delta(s_i-e_j),$$

rows labelled by starts and columns by ends. In the one-level case $\Delta=\mp V^2/2$ for positive and negative argument. For $s_1<e_1<s_2<e_2$ the rows of $D$ are $\frac{V^2}{2}(1,1)$ and $\frac{V^2}{2}(-1,1)$, and $\det D=V^4/2$, as the counting required.

Exchanging two end labels exchanges two $d$ under $T$ and two columns of $D$. Both factors of $w$ change sign, so $w$ does not depend on the labelling. The same holds for starts. An implementation may therefore keep its lists unsorted.

### The local factor

In the occupation basis $H_{\rm loc}$ is diagonal, and $d^2=d^{\dagger2}=0$ forces starts and ends of each spin to alternate. The occupations $n_\sigma(\tau)$ are then fixed functions for $k_\sigma\ge1$. For $k_\sigma=0$ both $n_\sigma=0$ and $n_\sigma=1$ contribute, and they are treated as two configurations, the empty and the full line. The propagators between operators give the number $\exp[-\int_0^\beta E_{\rm loc}d\tau]=e^{-\varepsilon_d(L_\uparrow+L_\downarrow)-UO}$, where $L_\sigma$ is the occupied time and $O$ the time with both spins present.

What remains is a sign. After the exponentials are taken out, the bare operators of opposite spin anticommute, so undoing the exchanges that $T$ made between spins restores exactly the signs it charged for them. Each spin can be treated alone. An alternating string is $(dd^\dagger)^k=1-n$ or $(d^\dagger d)^k=n$, whose nonzero element is $+1$. Pair each start with the end of its own segment. If no segment crosses $\beta$, every pair $d(e_i)d^\dagger(s_i)$ is already in time order and the pairs are even, so the sign is $\eta=+1$. If one segment wraps, its start is the latest time and its end the earliest, $T\,d(e)d^\dagger(s)=-d^\dagger(s)d(e)$, and the even pairs slot in between, so $\eta=-1$. In this labelling

$$w(C)=e^{-\varepsilon_d(L_\uparrow+L_\downarrow)-UO}\prod_\sigma\eta_\sigma\det D_\sigma ,$$

with $\eta\det D=1$ for $k_\sigma=0$. Averages $\langle\cdot\rangle$ over $C$ are taken with probability proportional to $w$. Differentiating $\ln Z$ with respect to the level of one spin gives $-\beta\langle n_\sigma\rangle$ from the operator form and $-\langle L_\sigma\rangle$ from $w$, and likewise for $U$. Hence $\langle n_\sigma\rangle=\langle L_\sigma\rangle/\beta$ and $\langle n_\uparrow n_\downarrow\rangle=\langle O\rangle/\beta$.

Lengths need no sorting either. With $n^0$ the occupation at $\tau=0^+$, $n(\tau)=n^0+\sum_i\theta(\tau-s_i)-\sum_j\theta(\tau-e_j)$. Since $\int_0^t\theta(\tau-s)d\tau=t-\min(s,t)$ and the terms $t$ cancel between equally many starts and ends, the occupied time up to $t$ is

$$N(t)=n^0t+\sum_j\min(e_j,t)-\sum_i\min(s_i,t).$$

The overlap of an interval with a line is a difference of two values of $N$, split at $\beta$ if the interval wraps. Integrating $n_\uparrow n_\downarrow$ with the same step functions gives $O=n^0_\uparrow N_\downarrow(\beta)+\sum_jN_\downarrow(e_{j\uparrow})-\sum_iN_\downarrow(s_{i\uparrow})$.

The numerical check tests $w$ against the trace in the 64-dimensional Fock space of an impurity with two bath levels per spin. On 120 random configurations with up to five up pairs and three down pairs it asserts agreement to $10^{-8}$ relative to the trace.

### Positivity

The product $Z_{\rm bath}w(C)$ is a single term of the Dyson series, a trace that may be evaluated in any basis. Let $V^2=\sum_pV_p^2$ and $a_1=-b/V$, so that $H_{\rm hyb}=-V\sum_\sigma(d^\dagger a_1+a_1^\dagger d)$. Lanczos tridiagonalization of ${\rm diag}(\varepsilon_p)$ from the vector $V_p/V$ is an orthogonal change of bath modes that turns the bath into an open chain $a_1,a_2,\dots$. The sign of each $a_m$ is chosen in turn so that every hopping is $-t_m\le0$. Order the modes as $d_\uparrow,a_{1\uparrow},a_{2\uparrow},\dots,d_\downarrow,a_{1\downarrow},\dots$. In $a_m^\dagger a_{m+1}$, with mode $m$ empty, both operators pass the same occupied modes, so the matrix element is $0$ or $+1$. The vertices $Vd^\dagger a_1$ and $Va_1^\dagger d$ thus have non-negative elements. For a constant $c$ above the largest diagonal element of $H_0$ the matrix $c-H_0$ is non-negative, and $e^{-\tau H_0}=e^{-\tau c}\sum_l\tau^l(c-H_0)^l/l!$ has non-negative elements with diagonal at least $e^{-\tau c}$. The trace is a sum of non-negative products. One of them is strictly positive, namely the history in which the electron of each spin moves only between $d$ and $a_1$ and all else is frozen. So $w>0$ on every alternating configuration for a finite bath, and $w\ge0$ for a continuous bath obtained as a limit.

The argument extends to several orbitals with density-density interaction when each flavour has its own chain. It does not cover a hybridization that mixes flavours. The program asserts that the two-level chain reproduces the many-body spectrum and has no positive off-diagonal element, and that the 120 traces are positive.

## Determinant ratios and fast updates

The code stores $M=D^{-1}$ for each spin. Its rows are labelled by ends and its columns by starts. Adding a pair $(s,e)$ as the last row and column gives

$$D'=\begin{pmatrix}D&Q\\R&S\end{pmatrix}=\begin{pmatrix}1&0\\RM&1\end{pmatrix}\begin{pmatrix}D&Q\\0&r\end{pmatrix},$$

with $Q_i=\Delta(s_i-e)$, $R_j=\Delta(s-e_j)$, $S=\Delta(s-e)$. The lower row of the product is $(RMD,\;RMQ+r)$, which fixes

$$r=\Delta(s-e)-RMQ=\frac{\det D'}{\det D},$$

the second equality because both factors are block triangular. Inverting them in reverse order gives

$$M'=\begin{pmatrix}M&-MQ/r\\0&1/r\end{pmatrix}\begin{pmatrix}1&0\\-RM&1\end{pmatrix}=\begin{pmatrix}M+MQ\,RM/r&-MQ/r\\-RM/r&1/r\end{pmatrix}.$$

Removal reads this backwards. The corner element of $M'$ is $1/r$, the determinant ratio for deleting the last pair. The product of the two off-diagonal blocks divided by the corner is $MQ\,RM/r$, so subtracting it from the upper block returns $M$. To remove start $i$ and end $j$, relabel them as last, which leaves $w$ unchanged and only permutes the columns and rows of $M$. The ratio is then $M_{ji}$, with no factor $(-1)^{i+j}$, and

$$M_{ab}\to M_{ab}-\frac{M_{ai}M_{jb}}{M_{ji}}\qquad(a\ne j,\;b\ne i).$$

The ordering sign of the new pair remains. All moves add or delete a start and an end that are neighbours on the circle among operators of their spin. If they are neighbours inside $[0,\beta)$, the even pair moves to its place freely, and it reads $d(e)d^\dagger(s)$ for $e>s$ and $-d^\dagger(s)d(e)$ for $e<s$. If they straddle $\beta$, one is latest and the other earliest, the old string between them is even, and the same two signs result. The factor is ${\rm sgn}(e-s)$ in raw times: $+$ for a segment and for a wrapped antisegment, $-$ for an antisegment and for a wrapped segment. For an interval of length $l$ that overlaps the other spin for a time $o$, a new segment adds $l$ to $L$ and $o$ to $O$, and a new antisegment subtracts them:

$$\frac{w'}{w}={\rm sgn}(e-s)\;r\;e^{\mp(\varepsilon_dl+Uo)},$$

upper sign for a segment. A removal has $M_{ji}$ in place of $r$ and the opposite exponent. Positivity would allow an absolute value here. Keeping the sign costs nothing and gives a running check, since a negative ratio signals a fault. The program asserts all four signed ratios against Fock-space traces, and each updated $M$ against direct inversion, to $10^{-6}$ in relative terms along a walk of 500 forced proposals.

## Detailed balance

The Metropolis rule accepts $C\to C'$ with probability $\min(1,A)$, where $A=w'q(C'\to C)/[w\,q(C\to C')]$ and $q$ is the proposal density. The spin and the four move types are chosen with equal probabilities, which cancel in $A$. A segment insertion draws $s$ uniformly on $[0,\beta)$ and is rejected if the line is occupied there. Otherwise $l$ is drawn uniformly on $(0,l_{\max})$, where $l_{\max}$ is the cyclic distance to the next start, or $\beta$ on the empty line. The map $(s,l)\to(s,e)$ with $e=s+l \bmod\beta$ has unit Jacobian, so the density is $1/(\beta l_{\max})$. The reverse move picks one of $k_\sigma+1$ segments. Therefore

$$A_{\rm ins}=\frac{\beta\,l_{\max}}{k_\sigma+1}\frac{w'}{w},\qquad A_{\rm rem}=\frac{k_\sigma}{\beta\,l_{\max}}\frac{w'}{w},$$

with $k_\sigma$ counted before the move. In a removal $l_{\max}$ is the value that the reverse insertion would see, the distance from the removed start to the next other start. The ratio $w'/w$ of an insertion has the dimension of energy squared, which $\beta l_{\max}$ cancels. Antisegment moves are the same with starts and ends exchanged and the full line in place of the empty one.

Since $w>0$, repeated segment removal takes any line with $k_\sigma\ge1$ to the empty line with nonzero probability. The full line is linked to the lines with one pair by insertion and removal of an antisegment. All configurations are connected.

## The estimator of $G$

Expand $Z\langle Td_\sigma(\tau')d_\sigma^\dagger(\tau)\rangle$ in the same Dyson series. A term has $k_\sigma-1$ vertex pairs of spin $\sigma$ and two bare operators. The bare pair already has the form $d(e)d^\dagger(s)$ with $e=\tau'$, $s=\tau$, and it brings no bath operator. Call it the last pair. The local factor is that of the configuration $C$ formed by the vertices together with $\tau$ and $\tau'$, and the bath factor is $\det D$ without its last row and column. By the removal ratio the term equals $Z_{\rm bath}\,w(C)M_{ji}$, where $i$ and $j$ are the labels of $\tau$ and $\tau'$ in $C$. Each term corresponds to exactly one triple $(C,i,j)$, so

$$\langle Td(\tau')d^\dagger(\tau)\rangle=\Big\langle\sum_{ij}M_{ji}\,\delta(\tau-s_i)\,\delta(\tau'-e_j)\Big\rangle=-G(\tau'-\tau).$$

The step from the minor to $wM_{ji}$ divides by $\det D$. It needs $w\neq0$ wherever the cut term is nonzero. The local factor of a cut term vanishes unless $C$ alternates, and $w>0$ on all such $C$, so in this model with a finite bath nothing is missed. The program asserts the identity term by term, for three random pairs $(i,j)$ in each of the 120 configurations, to $10^{-8}$ relative to the largest $|M_{ji}|$.

The function $e^{i\omega_nx}G(x)$ is $\beta$-periodic, because both factors are antiperiodic. Its integral over $\tau'$ is therefore $G(i\omega_n)$ for every $\tau$, and the integral over $\tau$ gives a factor $\beta$:

$$G_\sigma(i\omega_n)=\frac1\beta\int_0^\beta\!\!d\tau\!\int_0^\beta\!\!d\tau'\,e^{i\omega_n(\tau'-\tau)}G(\tau'-\tau)=-\frac1\beta\Big\langle\sum_{ij}M_{ji}e^{i\omega_n(e_j-s_i)}\Big\rangle .$$

In time, a negative difference $x=e_j-s_i$ is folded back with $G(x+\beta)=-G(x)$:

$$G_\sigma(\tau)=-\frac1\beta\Big\langle\sum_{ij}M_{ji}\,\delta^-(\tau,e_j-s_i)\Big\rangle,$$

where $\delta^-(\tau,x)=\delta(\tau-x)$ for $x>0$ and $-\delta(\tau-x-\beta)$ for $x<0$. A histogram bin of width $h$ replaces $\delta$ by $1/h$ and measures the mean of $G$ over the bin, not its value at the centre. Configurations with $k_\sigma=0$ contribute zero and must still be counted in the denominator.

We now have a positive configuration weight for a finite bath, fast updates that satisfy detailed balance, and an estimator of $G$. What remains is to relate the expansion order to the hybridization energy, work through a numerical example, and examine the cost and failure modes.
